# Feshbach and shape 1P resonances of H- near n = 2: test program

```python
"""
Result under test: the 1P-odd resonances of H- beside the H(n=2) threshold.
The minus hyperspherical curve (attractive tail) holds a narrow Feshbach level
below threshold; the plus curve (inner well, repulsive tail) holds a broad shape
resonance above it. The labels follow state character through an avoided crossing.
R = sqrt(r1^2+r2^2), r1 = R cos(alpha), r2 = R sin(alpha); U = adiabatic energy,
W = U plus the energy of the moving channel function; a = coefficient in the
dipole tail -1/8 + a/(2R^2). Atomic units inside, eV and angstrom in the output.
The check is a complex-scaled two-electron calculation in r1 and r2.
Both calculations use the angular pairs sp, pd, df and an infinite proton mass.
"""
from functools import lru_cache
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal, lu_factor, lu_solve
from scipy.sparse.linalg import LinearOperator, eigs
from scipy.special import eval_genlaguerre, spherical_jn, spherical_yn
from sympy.physics.wigner import wigner_3j, wigner_6j

EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10
THRESHOLD = -0.125
PAIRS = [(0, 1), (1, 2), (2, 3)]


@lru_cache(maxsize=None)
def angular(k, l1, l2, m1, m2):
    """Matrix element of P_k(cos theta12) between coupled pairs with L = 1."""
    if (l1 + k + m1) % 2 or (l2 + k + m2) % 2:
        return 0.0
    if not (abs(l1 - m1) <= k <= l1 + m1 and abs(l2 - m2) <= k <= l2 + m2):
        return 0.0
    reduced = 1.0
    for l, m in ((l1, m1), (l2, m2)):
        reduced *= (-1) ** l * np.sqrt((2*l + 1) * (2*m + 1))
        reduced *= float(wigner_3j(l, k, m, 0, 0, 0))
    return (-1) ** (m1 + l2 + 1) * reduced * float(wigner_6j(1, l2, l1, k, m1, m2))


def element_grid(edges, n):
    """Lobatto finite-element grid: nodes, weights, matrix of -d2/dx2."""
    p = np.polynomial.legendre.Legendre.basis(n - 1)
    x = np.concatenate(([-1.0], np.sort(p.deriv().roots().real), [1.0]))
    px = p(x)
    w = 2 / (n * (n - 1) * px**2)
    gap = x[:, None] - x[None, :] + np.eye(n)
    d = px[:, None] / px[None, :] / gap
    np.fill_diagonal(d, 0.0)
    d[0, 0], d[-1, -1] = -n * (n - 1) / 4, n * (n - 1) / 4
    stiffness = d.T @ (w[:, None] * d)
    size = (len(edges) - 1) * (n - 1) + 1
    nodes, weights, kin = np.zeros(size), np.zeros(size), np.zeros((size, size))
    for e in range(len(edges) - 1):
        half = (edges[e + 1] - edges[e]) / 2
        s = slice(e * (n - 1), e * (n - 1) + n)
        nodes[s] = edges[e] + half * (x + 1)
        weights[s] += w * half
        kin[s, s] += stiffness / half
    kin /= np.sqrt(np.outer(weights, weights))
    return nodes[1:-1], weights[1:-1], kin[1:-1, 1:-1]


# ---------- dipole coefficients of the degenerate n = 2 channels ----------
def u2s(r):
    return r * (1 - r / 2) * np.exp(-r / 2) / np.sqrt(2)


def u2p(r):
    return r**2 * np.exp(-r / 2) / np.sqrt(24)


dipole = quad(lambda r: u2s(r) * r * u2p(r), 0, 80)[0]
outer_channels = [(0, 1), (1, 0), (1, 2)]
dipole_matrix = np.zeros((3, 3))
for i, (l1, l2) in enumerate(outer_channels):
    for j, (m1, m2) in enumerate(outer_channels):
        dipole_matrix[i, j] = l2 * (l2 + 1) * (i == j)
        if l1 != m1:
            dipole_matrix[i, j] += 2 * dipole * angular(1, l1, l2, m1, m2)
tail = np.linalg.eigvalsh(dipole_matrix)
assert np.allclose(tail, [3 - 3*np.sqrt(5), 2, 3 + 3*np.sqrt(5)], atol=1e-6)

# ---------- hyperspherical adiabatic curves ----------
half_edges = [0, 0.04, 0.12, 0.28, 0.5, np.pi / 4]
edges = np.array(half_edges + [np.pi / 2 - e for e in half_edges[-2::-1]])
alpha, _, kin_alpha = element_grid(edges, 10)
na = len(alpha)
cos, sin = np.cos(alpha), np.sin(alpha)
small, large = np.minimum(cos, sin), np.maximum(cos, sin)
A = np.zeros((3 * na, 3 * na))
C = np.zeros_like(A)
for p, (l1, l2) in enumerate(PAIRS):
    sp = slice(p * na, (p + 1) * na)
    A[sp, sp] = kin_alpha + np.diag(l1*(l1+1)/cos**2 + l2*(l2+1)/sin**2 - 0.25)
    C[sp, sp] -= np.diag(1 / cos + 1 / sin)
    for q, (m1, m2) in enumerate(PAIRS):
        sq = slice(q * na, (q + 1) * na)
        for k in range(7):
            pole = small**k / large**(k + 1)
            C[sp, sq] += np.diag(angular(k, l1, l2, m1, m2) * pole)
            C[sp, sq] += np.fliplr(np.diag(angular(k, l1, l2, m2, m1) * pole))
assert np.allclose(C, C.T, atol=1e-9)

R = np.geomspace(1.5, 80, 240)
h = np.diff(R)
U = np.zeros((len(R), 2))
S = np.zeros((len(R) - 1, 2, 2))
previous = None
for i, radius in enumerate(R):
    U[i], vec = eigh(A / (2 * radius**2) + C / radius, subset_by_index=[1, 2])
    if previous is not None:
        signs = np.where(np.sum(previous * vec, axis=0) < 0, -1.0, 1.0)
        vec = vec * signs
        S[i - 1] = previous.T @ vec
    previous = vec

# ---------- avoided crossing and diabatic curves ----------
gap = U[:, 1] - U[:, 0]
search = np.where((R > 7) & (R < 19))[0]
ic = search[np.argmin(gap[search])]
assert search[0] < ic < search[-1], "no avoided crossing found"
turn = np.arctan2(S[:, 0, 1] - S[:, 1, 0], S[:, 0, 0] + S[:, 1, 1])
total = np.concatenate(([0.0], np.cumsum(turn)))
lo = np.searchsorted(R, R[ic] / 1.5)
hi = np.searchsorted(R, R[ic] * 1.5)
exchange_angle = abs(total[hi] - total[lo])
assert 0.9 < exchange_angle < 2.2
clipped = total[np.clip(np.arange(len(R)), lo, hi)]
beta = (clipped - total[hi]) * (np.pi / 2) / exchange_angle


def rotation(b):
    return np.array([[np.cos(b), np.sin(b)], [-np.sin(b), np.cos(b)]])


V = np.array([rotation(b) @ np.diag(u) @ rotation(-b) for b, u in zip(beta, U)])
O = np.array([rotation(beta[i]) @ S[i] @ rotation(-beta[i + 1])
              for i in range(len(h))])
Rmid = (R[1:] + R[:-1]) / 2
W = np.array([(V[1:, c, c] + V[:-1, c, c]) / 2 + (1 - O[:, c, c]) / h**2
              for c in range(2)])
far = Rmid > 30
fitted_tail = [np.polyfit(1 / Rmid[far], 2 * Rmid[far]**2 * (W[c, far] - THRESHOLD),
                          2)[-1] for c in range(2)]
assert abs(fitted_tail[0] - tail[0]) < 0.3
assert abs(fitted_tail[1] - tail[1]) < 0.3


# ---------- motion in R on one curve or on two coupled curves ----------
def extend(potential, overlap, a, end):
    """Continue a curve with its a/(2R^2) + c/R^3 tail."""
    w_last = (potential[-1] + potential[-2]) / 2 + (1 - overlap[-1]) / h[-1]**2
    c = (w_last - THRESHOLD - a / (2 * Rmid[-1]**2)) * Rmid[-1]**3
    r = np.arange(R[-1] + 1, end, 1.0)
    more = THRESHOLD + a / (2 * r**2) + c / r**3
    return (np.concatenate((R, r)), np.concatenate((potential, more)),
            np.concatenate((overlap, np.ones(len(r)))))


def measures(r):
    step = np.diff(r)
    left = np.concatenate(([step[0]], step))
    right = np.concatenate((step, [step[-1]]))
    return step, (left + right) / 2, (1 / left + 1 / right) / 2


def levels(r, potential, overlap):
    step, weight, stiff = measures(r)
    off = -overlap / (2 * step) / np.sqrt(weight[1:] * weight[:-1])
    return eigh_tridiagonal(stiff / weight + potential, off, eigvals_only=True,
                            select="v", select_range=(-2.0, THRESHOLD))


def phase(r, potential, overlap, energy):
    """Phase shift relative to the free p wave of the a = 2 tail."""
    step, weight, stiff = measures(r)
    before, now = np.zeros_like(energy), np.ones_like(energy)
    for i in range(len(r) - 1):
        value = (stiff[i] + weight[i] * (potential[i] - THRESHOLD - energy)) * now
        if i > 0:
            value = value - overlap[i - 1] * before / (2 * step[i - 1])
        before, now = now, 2 * step[i] * value / overlap[i]
        scale = np.abs(before) + np.abs(now)
        before, now = before / scale, now / scale
    k = np.sqrt(2 * energy)
    x0, x1 = k * r[-2], k * r[-1]
    j0, j1 = x0 * spherical_jn(1, x0), x1 * spherical_jn(1, x1)
    y0, y1 = x0 * spherical_yn(1, x0), x1 * spherical_yn(1, x1)
    t = (now * j0 - before * j1) / (now * y0 - before * y1)
    return np.unwrap(np.arctan(t), period=np.pi)


minus_levels = levels(*extend(V[:, 0, 0], O[:, 0, 0], tail[0], 1500))
plus_levels = levels(*extend(V[:, 1, 1], O[:, 1, 1], tail[1], 300))
lower_levels = levels(*extend(U[:, 0], S[:, 0, 0], tail[0], 300))
assert len(minus_levels) >= 2 and len(plus_levels) == 0
binding = THRESHOLD - minus_levels
limit_ratio = np.exp(2 * np.pi / np.sqrt(-tail[0] - 0.25))
assert 0.6 < binding[0] / binding[1] / limit_ratio < 1.6

energy = np.linspace(0.001, 0.2, 500) / EV
delta = phase(*extend(V[:, 1, 1], O[:, 1, 1], tail[1], 300), energy)
delta_upper = phase(*extend(U[:, 1], S[:, 1, 1], tail[1], 300), energy)
slope = np.gradient(delta, energy)
peak = np.argmax(slope)
rise, rise_upper = np.max(delta) - delta[0], np.max(delta_upper) - delta_upper[0]
assert 0 < peak < len(energy) - 1 and energy[peak] * EV < 0.15
assert rise > rise_upper + 0.5

r2, v_minus, _ = extend(V[:, 0, 0], O[:, 0, 0], tail[0], 300)
_, v_plus, _ = extend(V[:, 1, 1], O[:, 1, 1], tail[1], 300)
step, weight, stiff = measures(r2)
n2 = len(r2)
H2 = np.zeros((2 * n2, 2 * n2))
for i in range(n2):
    b = slice(2 * i, 2 * i + 2)
    H2[b, b] = np.diag([v_minus[i], v_plus[i]]) + np.eye(2) * stiff[i] / weight[i]
    if i < len(R):
        H2[2*i, 2*i + 1] = H2[2*i + 1, 2*i] = V[i, 0, 1]
    if i < n2 - 1:
        link = O[i] if i < len(h) else np.eye(2)
        nxt = slice(2 * i + 2, 2 * i + 4)
        H2[b, nxt] = -link / (2 * step[i]) / np.sqrt(weight[i] * weight[i + 1])
        H2[nxt, b] = H2[b, nxt].T
e2, f2 = eigh(H2, subset_by_index=[0, 0])
minus_weight = np.sum(f2[0::2, 0]**2)
assert e2[0] < THRESHOLD and minus_weight > 0.75

# ---------- independent complex-scaled two-electron calculation ----------
r_edges = np.array([0, 1, 2.5, 5, 8, 12, 17, 24, 33, 45, 60, 80, 105, 135, 170,
                    215, 270, 335, 410, 480, 560], float)
r, wr, kin_r = element_grid(r_edges, 10)
INNER, OUTER = 12, 14
N = INNER + OUTER
basis, kinetic, nuclear = [], [], []
for l in range(4):
    columns = []
    for count, decay in ((INNER, 0.65), (OUTER, 0.08)):
        for n in range(count):
            f = (2*decay*r)**(l + 1) * np.exp(-decay * r)
            f = f * eval_genlaguerre(n, 2*l + 2, 2*decay*r) * np.sqrt(wr)
            columns.append(f / np.linalg.norm(f))
    B = np.linalg.qr(np.array(columns).T)[0]
    basis.append(B)
    kinetic.append(B.T @ (kin_r / 2 + np.diag(l*(l + 1) / (2 * r**2))) @ B)
    nuclear.append(-B.T @ (B / r[:, None]))
hydrogen = np.linalg.eigvalsh(kinetic[0] + nuclear[0])
hydrogen_p = np.linalg.eigvalsh(kinetic[1] + nuclear[1])
assert np.allclose(hydrogen[:2], [-0.5, -0.125], atol=2e-6)
assert abs(hydrogen_p[0] + 0.125) < 2e-6

kernels = []
for k in range(7):
    inverse = np.linalg.inv(kin_r + np.diag(k * (k + 1) / r**2))
    scale = r * np.sqrt(wr)
    kernels.append((2*k + 1) * inverse / np.outer(scale, scale)
                   + np.outer((r / r_edges[-1])**k, (r / r_edges[-1])**k) / r_edges[-1])


def density(l, m):
    return (basis[l][:, :, None] * basis[m][:, None, :]).reshape(len(r), N * N)


N2 = N * N
T = np.zeros((3 * N2, 3 * N2))
P = np.zeros_like(T)
identity = np.eye(N)
for p, (l1, l2) in enumerate(PAIRS):
    sp = slice(p * N2, (p + 1) * N2)
    T[sp, sp] = np.kron(kinetic[l1], identity) + np.kron(identity, kinetic[l2])
    P[sp, sp] = np.kron(nuclear[l1], identity) + np.kron(identity, nuclear[l2])
    for q in range(p, 3):
        m1, m2 = PAIRS[q]
        sq = slice(q * N2, (q + 1) * N2)
        direct = sum(angular(k, l1, l2, m1, m2) * kernels[k] for k in range(7))
        swapped = sum(angular(k, l1, l2, m2, m1) * kernels[k] for k in range(7))
        block = (density(l1, m1).T @ (direct @ density(l2, m2)))
        block = block.reshape(N, N, N, N).transpose(0, 2, 1, 3).reshape(N2, N2)
        other = (density(l1, m2).T @ (swapped @ density(l2, m1)))
        other = other.reshape(N, N, N, N).transpose(0, 2, 3, 1).reshape(N2, N2)
        P[sp, sq] += block + other
        if q > p:
            P[sq, sp] = P[sp, sq].T
# At least one electron stays in the compact part of the basis.
first, second = np.divmod(np.arange(N2), N)
keep_pair = np.where((first < INNER) | (second < INNER))[0]
keep = np.concatenate([keep_pair + p * N2 for p in range(3)])
T, P = T[np.ix_(keep, keep)], P[np.ix_(keep, keep)]


def spectrum(theta, remove_1s):
    """Complex energies closest to the n=2 threshold."""
    H = np.exp(-2j * theta) * T + np.exp(-1j * theta) * P
    if remove_1s:
        one = (np.exp(-2j * theta) * kinetic[0] + np.exp(-1j * theta) * nuclear[0])
        e, v = np.linalg.eig(one[:INNER, :INNER])
        orbital = np.zeros(N, complex)
        orbital[:INNER] = v[:, np.argmin(e.real)]
        orbital /= np.sqrt(orbital @ orbital)
        projector = np.kron(np.outer(orbital, orbital), identity)
        m = len(keep_pair)
        H[:m, :m] += 1e3 * projector[np.ix_(keep_pair, keep_pair)]
    shift = -0.1252 - 0.0003j
    H[np.diag_indices_from(H)] -= shift
    factors = lu_factor(H, overwrite_a=True, check_finite=False)
    operator = LinearOperator(H.shape, dtype=complex, matvec=lambda x:
                              lu_solve(factors, x, check_finite=False))
    start = np.cos(np.arange(len(keep))).astype(complex)
    mu = eigs(operator, k=30, ncv=70, v0=start, return_eigenvectors=False)
    return shift + 1 / mu


def stable(one, two, low, high):
    """Pair of energies, relative to threshold, that moves least with theta."""
    a, b = one - THRESHOLD, two - THRESHOLD
    a = a[(a.real > low) & (a.real < high) & (np.abs(a.imag) < 0.003)]
    assert len(a) > 0
    change = np.abs(a[:, None] - b[None, :]) / np.abs(a[:, None])
    i, j = np.unravel_index(np.argmin(change), change.shape)
    return a[i], b[j], change[i, j]


THETAS = (0.5, 0.65)
full = [spectrum(t, False) for t in THETAS]
closed = [spectrum(t, True) for t in THETAS]
fesh, fesh_b, fesh_move = stable(*full, -0.003, -0.0005)
shape_a, shape, shape_move = stable(*full, 0.0002, 0.003)
fesh_q, _, fesh_q_move = stable(*closed, -0.003, -0.0005)
_, shape_q, shape_q_move = stable(*closed, 0.0002, 0.003)
width_f, width_s = -2 * fesh.imag, -2 * shape.imag
width_fq, width_sq = -2 * fesh_q.imag, -2 * shape_q.imag
assert max(fesh_move, shape_move, fesh_q_move, shape_q_move) < 0.1
assert width_f > 0 and abs(-2 * fesh_b.imag - width_f) < 0.5 * width_f
assert width_s > 100 * width_f
assert abs(width_fq) < 0.3 * width_f
assert width_sq > 0.3 * width_s
assert 0.3 < binding[0] / -fesh.real < 2.0

# ---------- output ----------
cross = lo + np.argmin(np.abs(V[lo:hi, 0, 0] - V[lo:hi, 1, 1]))
im, ip = np.argmin(W[0]), np.argmin(W[1])
outside = np.where(Rmid > R[ic])[0]
ib = outside[np.argmax(W[1, outside])]
assert W[1, ib] > THRESHOLD
print(f"n=2 threshold above H(1s): {(THRESHOLD + 0.5)*EV:.4f} eV")
print("tail coefficients a (minus, plus, pd), no unit:", np.round(tail, 4))
print("a from curves (minus, plus), no unit:", np.round(fitted_tail, 3))
print(f"avoided crossing, local gap minimum at R: {R[ic]*ANG:.2f} angstrom")
print(f"adiabatic gap at this local minimum: {gap[ic]*EV:.4f} eV")
print(f"exchange angle in crossing window: {exchange_angle:.3f} rad")
print(f"window limits: {R[lo]*ANG:.2f}, {R[hi]*ANG:.2f} angstrom")
print(f"diabatic curves cross near R: {R[cross]*ANG:.2f} angstrom")
print(f"diabatic coupling there: {abs(V[cross, 0, 1])*EV:.4f} eV")
print("Curve energies below are relative to n=2:")
print(f"minus well: {(W[0, im]-THRESHOLD)*EV:.4f} eV at {Rmid[im]*ANG:.2f} angstrom")
print(f"plus well: {(W[1, ip]-THRESHOLD)*EV:.4f} eV at {Rmid[ip]*ANG:.2f} angstrom")
print(f"plus barrier: {(W[1, ib]-THRESHOLD)*EV:.4f} eV at {Rmid[ib]*ANG:.2f} angstrom")
print(f"minus curve alone, level 1: {-binding[0]*EV:.5f} eV")
print(f"minus curve alone, level 2: {-binding[1]*EV:.6f} eV")
print(f"binding ratio, levels 1 and 2: {binding[0]/binding[1]:.2f} (no unit)")
print(f"limiting binding ratio: {limit_ratio:.2f} (no unit)")
print(f"number of plus levels below n=2: {len(plus_levels)}")
if len(lower_levels):
    print(f"lower adiabatic curve, level 1: {(lower_levels[0]-THRESHOLD)*EV:.5f} eV")
print(f"two coupled curves, level 1: {(e2[0]-THRESHOLD)*EV:.5f} eV")
print(f"minus-channel weight in it: {minus_weight:.4f} (no unit)")
print(f"plus curve alone, resonance: {energy[peak]*EV:.4f} eV")
print(f"plus curve alone, width: {2/slope[peak]*EV:.4f} eV")
print(f"phase rise, plus curve: {rise:.3f} rad")
print(f"phase rise, upper adiabatic curve: {rise_upper:.3f} rad")
print("Complex scaling, positions relative to n=2:")
print(f"scaling angles: {THETAS[0]:.2f}, {THETAS[1]:.2f} rad")
print(f"two-electron basis size: {len(keep)}")
print(f"Feshbach position: {fesh.real*EV:.5f} eV")
print(f"Feshbach width: {width_f*EV:.3e} eV")
print(f"Feshbach width at second angle: {-2*fesh_b.imag*EV:.3e} eV")
print(f"shape position: {shape.real*EV:.5f} eV")
print(f"shape width: {width_s*EV:.5f} eV")
print(f"shape position at first angle: {shape_a.real*EV:.5f} eV")
print(f"shape width at first angle: {-2*shape_a.imag*EV:.5f} eV")
print(f"width ratio, shape to Feshbach: {width_s/width_f:.0f} (no unit)")
print(f"Feshbach above H(1s): {(fesh.real+THRESHOLD+0.5)*EV:.4f} eV")
print(f"shape above H(1s): {(shape.real+THRESHOLD+0.5)*EV:.4f} eV")
print("With the 1s orbital removed:")
print(f"Feshbach position: {fesh_q.real*EV:.5f} eV")
print(f"Feshbach width (numerical residue): {width_fq*EV:.1e} eV")
print(f"shape position: {shape_q.real*EV:.5f} eV")
print(f"shape width: {width_sq*EV:.5f} eV")
print("no test failed")
```

It prints:

```
n=2 threshold above H(1s): 10.2043 eV
tail coefficients a (minus, plus, pd), no unit: [-3.7082  2.      9.7082]
a from curves (minus, plus), no unit: [-3.67   1.998]
avoided crossing, local gap minimum at R: 7.26 angstrom
adiabatic gap at this local minimum: 0.0543 eV
exchange angle in crossing window: 1.489 rad
window limits: 4.87, 11.00 angstrom
diabatic curves cross near R: 7.26 angstrom
diabatic coupling there: 0.0267 eV
Curve energies below are relative to n=2:
minus well: -0.1840 eV at 8.22 angstrom
plus well: -0.5243 eV at 4.52 angstrom
plus barrier: 0.0516 eV at 9.87 angstrom
minus curve alone, level 1: -0.02604 eV
minus curve alone, level 2: -0.000854 eV
binding ratio, levels 1 and 2: 30.51 (no unit)
limiting binding ratio: 29.33 (no unit)
number of plus levels below n=2: 0
lower adiabatic curve, level 1: -0.01191 eV
two coupled curves, level 1: -0.02671 eV
minus-channel weight in it: 0.9946 (no unit)
plus curve alone, resonance: 0.0201 eV
plus curve alone, width: 0.0251 eV
phase rise, plus curve: 2.039 rad
phase rise, upper adiabatic curve: 0.051 rad
Complex scaling, positions relative to n=2:
scaling angles: 0.50, 0.65 rad
two-electron basis size: 1440
Feshbach position: -0.02856 eV
Feshbach width: 3.669e-05 eV
Feshbach width at second angle: 4.172e-05 eV
shape position: 0.01665 eV
shape width: 0.01929 eV
shape position at first angle: 0.01664 eV
shape width at first angle: 0.01932 eV
width ratio, shape to Feshbach: 526 (no unit)
Feshbach above H(1s): 10.1757 eV
shape above H(1s): 10.2209 eV
With the 1s orbital removed:
Feshbach position: -0.02864 eV
Feshbach width (numerical residue): -8.6e-08 eV
shape position: 0.01808 eV
shape width: 0.01826 eV
no test failed
```
